# How many points sinc and polynomial grids need for vibrational states: test program

```python
"""Rydberg units (hbar=1, m_e=1/2, H=p^2/s+V).  Tests: sinc kinetic matrix and
aliasing (2 points per wavelength); Chebyshev/Legendre plane-wave expansions and
the pi-point threshold; phase-space consequences; Morse level count and grid
sizes against phase-space area / 2 pi."""
import numpy as np
from numpy.polynomial.legendre import legvander, Legendre
from scipy.special import jv, spherical_jn, airy, roots_legendre
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
pi = np.pi

def sinc_T(N, h):
    m = np.arange(N)[:, None] - np.arange(N)[None, :]
    return np.where(m == 0, pi**2/3, 2.0*(-1.0)**np.abs(m)/np.maximum(m*m, 1))/h**2

def leg_T(N):  # <p_m'|p_n'> for orthonormal Legendre functions on [-1,1]
    n = np.arange(N); lo = np.minimum.outer(n, n)
    even = (n[:, None] + n[None, :]) % 2 == 0
    return np.where(even, np.sqrt(np.outer(2*n+1, 2*n+1))/2*lo*(lo+1), 0.0)

def smallest(ok, lo, hi):  # bisection, then demand three passes in a row
    assert not ok(lo) and ok(hi)
    while hi - lo > 1:
        mid = (lo + hi)//2
        lo, hi = (lo, mid) if ok(mid) else (mid, hi)
    while not (ok(hi) and ok(hi+1) and ok(hi+2)):
        hi += 1
    return hi

# 1. kinetic matrices against quadrature
xg, wg = roots_legendre(200)
h = 0.7
for m in range(6):
    q = xg*pi/h
    assert abs(h/(2*pi)*np.sum(wg*pi/h*q*q*np.cos(q*m*h)) - sinc_T(6, h)[m, 0]) < 1e-10
dP = np.array([np.sqrt(n+0.5)*Legendre.basis(n).deriv()(xg) for n in range(12)])
assert np.allclose((dP*wg) @ dP.T, leg_T(12), atol=1e-8)

# 2. sinc aliasing: explicit cardinal series against the out-of-band integral
k, sig = 1.0, 20.0
print(f"packet: k = {k} 1/bohr, sigma = {sig} bohr")
for ppw in (1.6, 2.0, 2.5):
    h = 2*pi/k/ppw; K = pi/h
    n = np.arange(-int(12*sig/h), int(12*sig/h)+1)
    f = lambda x: np.exp(1j*k*x - x*x/(2*sig**2))
    err = np.sum(f(n*h)*np.sinc(0.5 - n)) - f(h/2)
    top = k + 12/sig; q = K + (xg+1)*(top-K)/2
    F = sig/np.sqrt(2*pi)*np.exp(-sig**2*(q-k)**2/2)
    assert abs(err + 2*np.sum(wg*(top-K)/2*F*np.exp(1j*q*h/2))) < 1e-11
    print(f"sinc {ppw} points/wavelength: |error at h/2| = {abs(err):.3e}")

# 3. expansion coefficients by projection
z = 50.0; n = np.arange(90); th = pi*(np.arange(400)+0.5)/400
a = np.cos(np.outer(n, th)) @ np.exp(1j*z*np.cos(th))/400
assert np.max(abs(a - 1j**n*jv(n, z))) < 1e-10
b = 0.5*(wg*np.exp(1j*z*xg)) @ legvander(xg, 89)
assert np.max(abs(b - 1j**n*spherical_jn(n, z))) < 1e-10

# 4. Airy form (10%: neglected term is of order (n-z)/n times argument)
nA, z = 822, 800.0
ai = (2/nA)**(1/3)*airy((2/nA)**(1/3)*(nA-z))[0]
assert abs(ai/jv(nA, z) - 1) < 0.10
print(f"J_822(800) = {jv(nA, z):.4e}, Airy form = {ai:.4e}")

# 5. measured interpolation thresholds
eps = 1e-6; last = np.inf
print(f"interpolation tolerance = {eps} (Chebyshev max, Legendre rms)")
for z in (50.0, 200.0, 800.0):
    sc = (z/2)**(1/3); hi = int(z + 12*sc)
    xf, wf = roots_legendre(int(1.3*z)+60); ff = np.exp(1j*z*xf)
    Tf = np.cos(np.outer(np.arccos(xf), np.arange(hi+5))); Pf = legvander(xf, hi+4)
    def cheb_ok(N):
        t = pi*(np.arange(N)+0.5)/N
        c = 2/N*np.cos(np.outer(np.arange(N), t)) @ np.exp(1j*z*np.cos(t)); c[0] /= 2
        return np.max(abs(Tf[:, :N] @ c - ff)) < eps
    def leg_ok(N):
        x, w = roots_legendre(N)
        c = (np.arange(N)+0.5)*((w*np.exp(1j*z*x)) @ legvander(x, N-1))
        return np.sqrt(np.sum(wf*abs(Pf[:, :N] @ c - ff)**2)/2) < eps
    Nc, Nl = smallest(cheb_ok, int(z), hi), smallest(leg_ok, int(z), hi)
    n = np.arange(int(z), hi+40); J = abs(jv(n, z))
    tail = lambda v: np.cumsum(v[::-1])[::-1]
    c_lo, c_hi = n[np.argmax(2*J < eps)], n[np.argmax(4*tail(J) < eps)]
    l_lo = n[np.argmax(tail((2*n+1)*spherical_jn(n, z)**2) < eps**2)]
    assert c_lo - 1 <= Nc <= c_hi and l_lo <= Nl <= l_lo + 0.6*sc + 2
    assert 4 < (Nc-z)/sc < 9 and 4 < (Nl-z)/sc < 9 and pi < Nc*pi/z < last
    last = Nc*pi/z
    print(f"z={z:.0f}: Cheb N={Nc} c={(Nc-z)/sc:.2f} ppw={Nc*pi/z:.3f}; "
          f"Leg N={Nl} c={(Nl-z)/sc:.2f} ppw={Nl*pi/z:.3f}")
assert last < 1.1*pi

# 6-7. central gap, missing norm (z=800), fraction of good box eigenvalues
gap = xg[100] - xg[99]
assert abs(gap*200.5/pi - 1) < 1e-3
print(f"Legendre N=200 central gap/L = {gap:.6f}, pi/(N+1/2) = {pi/200.5:.6f}")
for r in (0.5, 0.8):
    N = int(round(r*z)); c = 0.5*(wf*ff) @ Pf[:, :N]
    miss = 1 - np.sum((2*np.arange(N)+1)*abs(c)**2)
    assert abs(miss - np.sqrt(1-r*r)) < 5e-3   # oscillating remainder ~ 1/z
    print(f"z=800, N/z={r}: missing norm = {miss:.4f}, predicted {np.sqrt(1-r*r):.4f}")
N = 400; ev = np.linalg.eigvalsh(leg_T(N))[1:]
good = 1 + np.argmax(abs(ev/(np.arange(1, N)*pi/2)**2 - 1) > 1e-3)
assert 2/pi - 0.06 < good/N < 2/pi + 0.01
print(f"box levels good to 1e-3, N=400: {good}, fraction {good/N:.3f}, 2/pi = {2/pi:.3f}")
print(f"pi/2 = {pi/2:.3f}, 4/pi = {4/pi:.3f}, (pi/2)^3 = {(pi/2)**3:.3f}")

# 8-10. Morse worked example
D, al, Ec, m1, m2 = 0.54, 0.84, 0.25, 88.906, 15.995
mu = m1*m2/(m1+m2); s0 = mu/pc['electron mass in u'][0]
ev_ry = pc['Rydberg constant times hc in eV'][0]; cm_ry = pc['Rydberg constant'][0]/100
V = lambda x: D*(1 - np.exp(-al*x))**2
dV = lambda x: 2*D*al*np.exp(-al*x)*(1 - np.exp(-al*x))
xi, xo = -np.log(1+np.sqrt(Ec/D))/al, -np.log(1-np.sqrt(Ec/D))/al
assert abs(V(xi)-Ec) < 1e-12 and abs(V(xo)-Ec) < 1e-12
print(f"inputs: D = {D} Ry ({D*ev_ry:.2f} eV), alpha = {al} 1/bohr, E_cut = {Ec} Ry")
print(f"masses {m1}, {m2} u, mu = {mu:.3f} u")
print(f"turning points {xi:.4f}, {xo:.4f} bohr, width {xo-xi:.4f} bohr")
excess = []
for fac in (1, 16):
    s = fac*s0; Lam = np.sqrt(s*D)/al; om = 2*D/Lam; pm = np.sqrt(s*Ec)
    p = lambda x: np.sqrt(s*np.maximum(Ec - V(x), 0))
    A = 2*quad(p, xi, xo, epsabs=1e-9, epsrel=1e-10, limit=400)[0]
    assert abs(A/(2*pi)/(Lam*(1-np.sqrt(1-Ec/D))) - 1) < 1e-7
    ns = int(A/(2*pi) + 0.5)
    En = D*(1 - (1 - (np.arange(ns)+0.5)/Lam)**2)
    li, lo_ = (s*abs(dV(xi)))**(-1/3), (s*abs(dV(xo)))**(-1/3)
    a, b = xi - 5*li, xo + 5*lo_; L, x0 = (b-a)/2, (a+b)/2
    xs = np.linspace(xi, xo, 20001)
    poly = lambda u, v: np.max(p(xs)*np.sqrt(np.maximum((xs-u)*(v-xs), 0)))
    def sinc_E(N):
        h = (b-a)/N
        return np.linalg.eigvalsh(sinc_T(N, h)/s + np.diag(V(a + (np.arange(N)+0.5)*h)))
    def leg_E(N):
        x, w = roots_legendre(N)
        U = np.sqrt(w)[:, None]*legvander(x, N-1)*np.sqrt(np.arange(N)+0.5)
        return np.linalg.eigvalsh(leg_T(N)/(s*L*L) + U.T @ (V(x0+L*x)[:, None]*U))
    def cheb_E(N):
        x = np.cos(pi*np.arange(N)/(N-1)); c = (-1.0)**np.arange(N); c[[0, -1]] *= 2
        Dm = np.outer(c, 1/c)/(x[:, None]-x[None, :]+np.eye(N)); Dm -= np.diag(Dm.sum(1))
        e = np.linalg.eigvals(-(Dm @ Dm)[1:-1, 1:-1]/(s*L*L) + np.diag(V(x0+L*x[1:-1])))
        return e[np.argsort(e.real)]
    eb, ep = (xo-xi)*pm/pi, (b-a)*pm/pi
    lb, lp = poly(xi, xo), poly(a, b)
    ref = sinc_E(int(1.6*ep))
    assert np.sum(ref < Ec) == ns and np.max(abs(ref[:ns]-En)) < 1e-5*om
    print(f"--- mass x{fac}: s = {s:.0f}, Lambda = {Lam:.2f}, p_max = {pm:.2f} 1/bohr")
    print(f"omega = {om:.6f} Ry ({om*cm_ry:.0f} 1/cm), tolerance = {1e-4*om:.2e} Ry")
    print(f"area = {A:.2f}, area/2pi = {A/(2*pi):.2f}, levels below E_cut = {ns}")
    print(f"top level: formula {En[-1]:.7f} Ry, grid {ref[ns-1]:.7f} Ry")
    print(f"shortest wavelength = {2*pi/pm:.4f} bohr; Airy lengths {li:.4f}, {lo_:.4f} bohr")
    print(f"box [{a:.4f}, {b:.4f}] bohr, width {b-a:.4f} bohr")
    print(f"bare estimates: sinc {eb:.1f}, poly {lb:.1f}, p_max*L {pm*(xo-xi)/2:.1f}")
    print(f"padded estimates: sinc {ep:.1f}, poly {lp:.1f}, p_max*L {pm*L:.1f}")
    runs = [("sinc", sinc_E, ep, eb), ("Legendre", leg_E, lp, lb)]
    if fac == 1:
        runs.append(("Chebyshev", cheb_E, lp, lb))
    got = []
    for name, solver, est, bare in runs:
        def ok(N):
            e = solver(N)
            return len(e) >= ns and np.max(abs(e[:ns]-En)) < 1e-4*om
        Nn = smallest(ok, int(0.8*est), int(1.6*est))
        assert 1.0 <= Nn/est < 1.4
        got.append((Nn, Nn/est, Nn/bare))
        print(f"{name}: measured N = {Nn}, N/padded = {Nn/est:.3f}, "
              f"N/bare = {Nn/bare:.3f}, N/levels = {Nn/ns:.2f}")
    print(f"Legendre/sinc: measured {got[1][0]/got[0][0]:.3f}, estimated {lp/ep:.3f}")
    assert abs(got[1][0]/got[0][0]/(lp/ep) - 1) < 0.15
    excess.append(got)
for i in (0, 1):  # semiclassical limit: both ratios fall toward 1
    assert excess[1][i][1] < excess[0][i][1] and excess[1][i][2] < excess[0][i][2]
print("ALL CHECKS PASSED")
```

Output:

```
packet: k = 1.0 1/bohr, sigma = 20.0 bohr
sinc 1.6 points/wavelength: |error at h/2| = 1.990e+00
sinc 2.0 points/wavelength: |error at h/2| = 9.989e-01
sinc 2.5 points/wavelength: |error at h/2| = 5.733e-07
J_822(800) = 9.1885e-04, Airy form = 9.5451e-04
interpolation tolerance = 1e-06 (Chebyshev max, Legendre rms)
z=50: Cheb N=71 c=7.18 ppw=4.461; Leg N=70 c=6.84 ppw=4.398
z=200: Cheb N=232 c=6.89 ppw=3.644; Leg N=231 c=6.68 ppw=3.629
z=800: Cheb N=851 c=6.92 ppw=3.342; Leg N=848 c=6.51 ppw=3.330
Legendre N=200 central gap/L = 0.015669, pi/(N+1/2) = 0.015669
z=800, N/z=0.5: missing norm = 0.8659, predicted 0.8660
z=800, N/z=0.8: missing norm = 0.6005, predicted 0.6000
box levels good to 1e-3, N=400: 252, fraction 0.630, 2/pi = 0.637
pi/2 = 1.571, 4/pi = 1.273, (pi/2)^3 = 3.876
inputs: D = 0.54 Ry (7.35 eV), alpha = 0.84 1/bohr, E_cut = 0.25 Ry
masses 88.906, 15.995 u, mu = 13.556 u
turning points -0.6179, 1.3580 bohr, width 1.9759 bohr
--- mass x1: s = 24711, Lambda = 137.52, p_max = 78.60 1/bohr
omega = 0.007853 Ry (862 1/cm), tolerance = 7.85e-07 Ry
area = 230.85, area/2pi = 36.74, levels below E_cut = 37
top level: formula 0.2486088 Ry, grid 0.2486088 Ry
shortest wavelength = 0.0799 bohr; Airy lengths 0.0339, 0.0590 bohr
box [-0.7875, 1.6529] bohr, width 2.4404 bohr
bare estimates: sinc 49.4, poly 74.6, p_max*L 77.7
padded estimates: sinc 61.1, poly 91.9, p_max*L 95.9
sinc: measured N = 71, N/padded = 1.163, N/bare = 1.436, N/levels = 1.92
Legendre: measured N = 107, N/padded = 1.165, N/bare = 1.435, N/levels = 2.89
Chebyshev: measured N = 109, N/padded = 1.186, N/bare = 1.462, N/levels = 2.95
Legendre/sinc: measured 1.507, estimated 1.505
--- mass x16: s = 395381, Lambda = 550.08, p_max = 314.40 1/bohr
omega = 0.001963 Ry (215 1/cm), tolerance = 1.96e-07 Ry
area = 923.41, area/2pi = 146.97, levels below E_cut = 147
top level: formula 0.2493294 Ry, grid 0.2493294 Ry
shortest wavelength = 0.0200 bohr; Airy lengths 0.0135, 0.0234 bohr
box [-0.6852, 1.4750] bohr, width 2.1602 bohr
bare estimates: sinc 197.7, poly 298.3, p_max*L 310.6
padded estimates: sinc 216.2, poly 325.7, p_max*L 339.6
sinc: measured N = 230, N/padded = 1.064, N/bare = 1.163, N/levels = 1.56
Legendre: measured N = 349, N/padded = 1.071, N/bare = 1.170, N/levels = 2.37
Legendre/sinc: measured 1.517, estimated 1.507
ALL CHECKS PASSED
```
